\section*{Surface phonons of a polar oxide film beneath a metal gate, part 2}

Ions vibrating in a thin polar oxide produce a field in a nearby semiconductor, and a metal gate on the far side of the oxide alters it. The semiconductor (relative permittivity $\varepsilon_s$, no free carriers) fills $z<0$, the oxide fills $0<z<t$, and a perfectly grounded gate begins at $z=t$. SI equations are used, with vacuum permittivity $\varepsilon_{\rm v}$. Fields vary as $e^{i(qx-\omega t')}$, where $t'$ is time; retardation is neglected. The potential is $\phi$, primes on it denote $z$ derivatives, and $D_z=-\varepsilon_{\rm v}\varepsilon\phi'$. We write $C=\coth qt$.

The oxide has static permittivity $\varepsilon_0$, and $\varepsilon_h$ with its soft vibration frozen; $\chi=\varepsilon_0-\varepsilon_h$. At frequency $\omega$,
\begin{equation}
\varepsilon_{\rm ox}(\omega)=\varepsilon_h+
\frac{\chi\omega_T^2}{\omega_T^2-\omega^2}.
\label{eq:epsox}
\end{equation}
The transverse (TO) modes, at $\omega_T$, have no field in the film; the longitudinal (LO) modes have $\varepsilon_{\rm ox}=0$. Neither kind produces a potential in the semiconductor. The surface mode does, and satisfies
\begin{equation}
\boxed{\;\varepsilon_s+\varepsilon_{\rm ox}(\omega)\coth qt=0\;}
\label{eq:condition}
\end{equation}
Its frequency $\Omega$ is given by
\begin{equation}
\Omega^2=\omega_T^2\left[1+\frac{\chi C}{\varepsilon_hC+\varepsilon_s}\right]
\label{eq:omegaone}
\end{equation}
Here $\varepsilon_{\rm ox}C=D_z(0^+)/(\varepsilon_{\rm v}q\phi(0))$ is the film's effective surface permittivity.

A sheet of external charge of density $\sigma$ at $z=0$ gives the response $G=\varepsilon_{\rm v}q\phi(0)/\sigma=1/(\varepsilon_s+\varepsilon_{\rm ox}C)$. Its ionic part has strength $\Lambda$:
\begin{equation}
G(\omega)=\frac1{S_h}-\Lambda\frac{\Omega^2}{\Omega^2-\omega^2},
\qquad
\Lambda=\frac{1}{\varepsilon_s+\varepsilon_hC}
-\frac{1}{\varepsilon_s+\varepsilon_0C}.
\label{eq:lambda}
\end{equation}
where $S_h=\varepsilon_s+\varepsilon_hC$. A finite-element (mesh) calculation that does not use $\varepsilon_{\rm ox}(\omega)$ confirmed these results.

The example, roughly hafnium oxide on silicon, has $t=2.5$ nm, $\varepsilon_0=22$, $\varepsilon_h=6.5$, $\varepsilon_s=11.7$, $\hbar\omega_T=12$ meV and $q=0.4$ nm$^{-1}$, so $qt=1$, $C=1.313$ and $\hbar\Omega=17.0$ meV. Electrons have $m=0.19$ electron masses and, at 300 K, thermal wavevector $\sqrt{2mk_BT}/\hbar=0.36$ nm$^{-1}$. Corrections are relative to this perfect-gate case at the same $q$ and $t$, with one change made at a time.

\subsection{A nearby gate need not weaken the response}

Subtracting the fractions in (\ref{eq:lambda}) gives
\begin{equation}
\Lambda=\frac{\chi C}{(\varepsilon_s+\varepsilon_hC)(\varepsilon_s+\varepsilon_0C)}.
\label{eq:lambdaproduct}
\end{equation}
The dependence on $C$ is clearer in the reciprocal:
\begin{equation}
\frac1\Lambda=\frac1\chi\left[
\frac{\varepsilon_s^2}{C}+\varepsilon_s(\varepsilon_h+\varepsilon_0)
+\varepsilon_h\varepsilon_0C\right].
\end{equation}
Its derivative is $(-\varepsilon_s^2/C^2+\varepsilon_h\varepsilon_0)/\chi$, which is negative at small $C$ and positive at large $C$. Therefore $\Lambda$ is largest at
\begin{equation}
C_*=\frac{\varepsilon_s}{\sqrt{\varepsilon_h\varepsilon_0}} .
\label{eq:peak}
\end{equation}
A gated film can reach this value when $C_*>1$. Otherwise $\Lambda$ falls steadily as the gate approaches at fixed $q$.

Two effects compete. A larger $C$ gives the oxide more weight relative to the semiconductor, which increases the share of the response due to ions. It also means that a given charge produces a smaller potential, which decreases both of the fractions that define $\Lambda$ in (\ref{eq:lambda}).

For the example, $C_*=11.7/\sqrt{6.5\times22}=0.978$. The maximum lies just outside the accessible range, so the decrease starts slowly. The rough parameters do not settle on which side of $C=1$ it falls: $\varepsilon_h=6.0$ gives $C_*=1.02$, and replacing $\varepsilon_h$ by a purely electronic value of 5 gives $C_*=1.12$. In these cases the maximum exceeds the thick-oxide value by less than 0.3\%. At $qt=1$, $\Lambda=0.0248$, compared with $0.0253$ for a very thick oxide, a reduction of 2\%. The ratio to the thick-oxide value is 0.87 at $qt=0.5$, 0.65 at $qt=0.25$, and 0.34 at $qt=0.1$.

If $\varepsilon_s$ is changed to 30 with the oxide unchanged, the maximum moves to $C_*=2.51$, or $qt=0.42$. There $\Lambda$ is 1.21 times its thick-oxide value at the same $\varepsilon_s$. In this model, then, whether a gate weakens the ionic response at a given wavevector depends on the permittivities.

For a very thin film the terms in $\varepsilon_s$ drop out of (\ref{eq:lambdaproduct}), and
\begin{equation}
\Lambda\to\frac{\chi}{\varepsilon_h\varepsilon_0}\tanh qt .
\end{equation}
The response then vanishes in proportion to $qt$, because the grounded gate holds down the potential at the interface. The coefficient is 0.108 in the example.

The quantity $\Lambda$ is not an electron scattering rate. A rate also depends on the phonon energy and occupation, the electron states and their screening. The changes in $\Lambda$ given here should not be read as equal changes in mobility.

\subsection{A metal with a finite screening length}

A real metal admits a static field over a short distance $\lambda$. In the simplest screening model its potential obeys $\phi''=(q^2+\lambda^{-2})\phi$, with a background permittivity of one. The decaying solution is $\phi(t)e^{-\kappa(z-t)}$, where $\kappa=\sqrt{q^2+\lambda^{-2}}$. At the gate face,
\begin{equation}
D_z(t)=\varepsilon_{\rm v}qM\phi(t),\qquad M=\kappa/q .
\label{eq:metalface}
\end{equation}

In the film write $\phi=a\cosh q(t-z)+b\sinh q(t-z)$. At $z=t$, $\phi=a$ and $\phi'=-qb$, so $D_z=\varepsilon_{\rm v}\varepsilon_{\rm ox}qb$. Equation (\ref{eq:metalface}) gives $b=Ma/\varepsilon_{\rm ox}$. With $T=\tanh qt$, the response at the lower face is
\begin{align}
Y=\frac{D_z(0^+)}{\varepsilon_{\rm v}q\phi(0)}
&=\varepsilon_{\rm ox}\frac{aT+b}{a+bT}
\nonumber\\
&=\varepsilon_{\rm ox}\,
\frac{M+\varepsilon_{\rm ox}T}{\varepsilon_{\rm ox}+MT}.
\label{eq:layer}
\end{align}
For $M\to\infty$ this returns $\varepsilon_{\rm ox}/T=\varepsilon_{\rm ox}C$. The mode condition is $\varepsilon_s+Y=0$; multiplying by the denominator of (\ref{eq:layer}) gives
\begin{equation}
T\varepsilon_{\rm ox}^2+(\varepsilon_s+M)\varepsilon_{\rm ox}
+\varepsilon_sMT=0 .
\label{eq:quadratic}
\end{equation}
There are now two surface modes. For large $M$, one root approaches $-\varepsilon_sT$, the perfect-gate result. The other approaches $-M/T$. As $M$ grows without limit this root tends to $-\infty$, so its frequency approaches $\omega_T$ from above. The second mode thus merges with the TO modes at a perfect gate, where polarization normal to the metal costs no field energy.

For a roughly typical $\lambda=0.05$ nm, $M=50$. The main mode moves to 17.3 meV, an increase of 1.5\%. The additional mode lies at 13.1 meV and carries 6\% of the ionic response at the semiconductor. The total ionic response, summed over both modes, is 7\% below the perfect-gate value of $\Lambda$. The finite-element calculation with boundary condition (\ref{eq:metalface}) reproduced both values of $\omega^2$ and this total ionic response to within 0.1\%. The share of the additional mode depends strongly on $\lambda$: it is 20\% for $\lambda=0.1$ nm and 47\% for $\lambda=0.2$ nm, while the total response is then 10\% and 11\% below the perfect-gate value.

\subsection{An interlayer beneath the polar film}

Suppose a nonpolar layer of thickness $d$ and permittivity $\varepsilon_i$ separates the semiconductor from the polar film. Viewed downward from the film, this is a layer backed by a medium of surface permittivity $\varepsilon_s$. Equation (\ref{eq:layer}) applies after reversing the direction of $z$ and replacing $\varepsilon_{\rm ox}$, $M$ and $t$ by $\varepsilon_i$, $\varepsilon_s$ and $d$:
\begin{equation}
\varepsilon_b=\varepsilon_i
\frac{\varepsilon_s+\varepsilon_iT_i}{\varepsilon_i+\varepsilon_sT_i},
\qquad T_i=\tanh qd .
\label{eq:interlayer}
\end{equation}
The mode condition becomes $\varepsilon_b+\varepsilon_{\rm ox}C=0$.

For a silicon-dioxide-like layer with $d=0.5$ nm and $\varepsilon_i=3.9$, $\varepsilon_b=7.83$ replaces 11.7. Equation (\ref{eq:omegaone}) shows that a smaller permittivity below the film raises the frequency. The result is 18.0 meV, an increase of 6\%.

The response at the semiconductor changes much more. Viewed upward from there, the interlayer is backed by the surface permittivity $\varepsilon_{\rm ox}C$, so
\begin{equation}
G=\left[\varepsilon_s+\varepsilon_i
\frac{\varepsilon_{\rm ox}C+\varepsilon_iT_i}
{\varepsilon_i+\varepsilon_{\rm ox}CT_i}\right]^{-1}.
\end{equation}
Taking the value at $\varepsilon_{\rm ox}=\varepsilon_h$ minus that at $\varepsilon_{\rm ox}=\varepsilon_0$ gives $\Lambda=0.0128$, which is 48\% below the value for direct contact.

\subsection{Electrons in the channel}

Mobile electrons at $z=0$ also respond. A potential $\phi(0)$ lowers their energy by $e\phi(0)$ and, if they follow it statically, changes their density by $(dn/d\mu)e\phi(0)$, where $\mu$ is the chemical potential measured from the band edge. The added charge density is $-e^2(dn/d\mu)\phi(0)$. Setting the jump in displacement equal to this charge gives
\begin{equation}
\varepsilon_s+\varepsilon_e+\varepsilon_{\rm ox}C=0,
\qquad
\varepsilon_e=\frac{e^2}{\varepsilon_{\rm v}q}\frac{dn}{d\mu}.
\label{eq:electrons}
\end{equation}
The electrons act as an addition to the semiconductor permittivity.

For one parabolic subband with a constant density of states $g$, integration of the Fermi function gives $n=gk_BT\ln(1+e^{\mu/k_BT})$. Differentiation gives $dn/d\mu=g/(1+e^{-\mu/k_BT})$. Since $e^{n/gk_BT}=1+e^{\mu/k_BT}$, this is
\begin{equation}
\frac{dn}{d\mu}=g\left(1-e^{-n/gk_BT}\right).
\end{equation}
Two equivalent valleys with both spins have $g=2m/(\pi\hbar^2)$. At $n=10^{12}$ cm$^{-2}$ and 300 K, degeneracy reduces $dn/d\mu$ to 0.89 of the classical value $n/k_BT$. The result is $\varepsilon_e=15.5$, larger than $\varepsilon_s$ itself. The mode falls to 15.0 meV, a decrease of 12\%, and $\Lambda$ falls by 59\%.

The static approximation requires the phase velocity $\Omega/q$ to be small compared with the electron speed. With the thermal speed $\sqrt{2k_BT/m}$, the ratio is 0.30. The use of $dn/d\mu$ also requires $q$ to be small compared with the thermal wavevector, which is not the case here. In the random-phase approximation, the static response at this $q$ gives $\varepsilon_e=13.2$ and lowers $\Lambda$ by 54\% instead of 59\%. Including the frequency dependence puts the mode at 15.3 meV, a decrease of 10\%, and absorption by the electrons gives it a full width of about 0.9 meV. For electrons exactly at the interface, the static model thus gives the sign and rough size of the shift, but not the damping. Coupling between the phonon and collective electron motion requires a frequency-dependent electron response.

The position of the electrons matters as well. Consider a silicon inversion layer at this density, with a depletion charge of $10^{11}$ to $10^{12}$ elementary charges per cm$^2$. If only the lowest subband is occupied, a variational estimate puts the electrons on average about 2 to 3 nm below the interface. The shift of the mode is then only about 2 to 3\%, but the electrons still screen the ionic response that they themselves feel, by roughly 40 to 45\%. At 300 K higher subbands are occupied too, and the electrons lie deeper, especially when the depletion charge is small. In a self-consistent Hartree treatment with static screening, the lowest subband then holds only about a quarter to a half of the electrons. For the smaller depletion charge both effects are weaker than this estimate: the shift is about 1.3\% and the screening about 34\%. For the larger one the shift is about 2.4\%, and the screening, about 44\%, is almost unchanged. The values for a sheet at $z=0$ therefore overstate the frequency shift in such a channel.

\subsection{A stiffer phonon and smaller effects}

So far $\varepsilon_h=6.5$ has included the stiffer phonon as a static response. Let its TO energy be 48 meV and let the electrons alone give $\varepsilon_\infty=5$. With $\omega_2$ its TO frequency, the permittivity becomes
\begin{equation}
\varepsilon_{\rm ox}=\varepsilon_\infty+
\frac{(\varepsilon_0-\varepsilon_h)\omega_T^2}{\omega_T^2-\omega^2}
+\frac{(\varepsilon_h-\varepsilon_\infty)\omega_2^2}{\omega_2^2-\omega^2}.
\end{equation}
Below $\omega_2$, the last term exceeds its static value. The soft mode therefore sees a slightly larger background permittivity and falls by 0.3\%, to 16.9 meV. A second surface mode appears at 50.7 meV. It supplies 20\% of the total ionic response, now measured from $\varepsilon_\infty$ to $\varepsilon_0$. Treating the stiff phonon as static is thus accurate for the soft frequency but omits a separate source of fluctuating fields.

Electrons also lie at some distance $s$ below the interface. A charge there produces a potential at the film reduced by $e^{-qs}$, and the ionic field decays by the same factor on its return. The ionic response is multiplied by $e^{-2qs}$, which is 0.45 for $s=1$ nm and 0.20 for $s=2$ nm. The larger distance is closer to that of a silicon inversion layer at $10^{12}$ cm$^{-2}$. Retardation replaces $q^2$ in the semiconductor by $q^2-\varepsilon_s\Omega^2/c^2$; the relative change is $5\times10^{-7}$ and can be neglected.

\subsection{Relation to a transistor}

The example has the thickness and permittivities of a hafnium-oxide gate stack only in a rough sense. Silicon transistors with such oxides generally have a thin silicon-dioxide-like interlayer, so direct contact is usually not realistic; the layer considered above moves the energy by 6\% and nearly halves $\Lambda$. The density $10^{12}$ cm$^{-2}$ is low for a transistor that is fully on, where values near $10^{13}$ cm$^{-2}$ are more representative. Since $\varepsilon_e$ grows with $n$, the static sheet model then gives a still larger electronic correction. The growth saturates as $dn/d\mu$ approaches $g$: $\varepsilon_e$ is about 65 at $10^{13}$ cm$^{-2}$ and cannot exceed about 72 at this $q$. The oxide also has several damped phonons, may respond anisotropically where it is crystalline, and is thin enough for its atomic structure to matter. These features are absent here, and the separate corrections have not been combined. Condition (\ref{eq:condition}) describes the bare electrostatic mode to which they must be added. Further digits of the values quoted for the main parameter set are in the numerical output below, except for the random-phase results and the estimates for electrons at a realistic depth.

\section*{Numbers as computed}
\begin{verbatim}
INPUTS (rough typical values)
film thickness 2.5 nm, temperature 300 K
eps_0 22.0, eps_h 6.5, eps_s 11.7
TO phonon energy 12.0 meV
main wavevector 0.4 1/nm, qt = 1.00
thermal electron wavevector 0.359 1/nm (mass 0.19)
MAIN RESULT
coth(qt) = 1.3130
eps_ox at the mode = -8.911
eps_ox*coth(qt) at the mode = -11.700
surface phonon, gated film: 16.995 meV
  in angular frequency: 2.5820e+13 rad/s
surface phonon, very thick film: 16.329 meV
LO phonon (thin-film limit): 22.077 meV
Lambda gated 0.02478, very thick 0.02527
change of Lambda by the gate: -1.94 %
TABLE qt, coth, formula meV, mesh meV, Lambda, Lambda/thick
 0.10  10.0333   20.860   20.860  0.00870  0.344
 0.25   4.0830   19.553   19.553  0.01630  0.645
 0.50   2.1640   18.206   18.206  0.02195  0.869
 1.00   1.3130   16.995   16.995  0.02478  0.981
 2.00   1.0373   16.418   16.418  0.02525  0.999
 5.00   1.0001   16.329   16.330  0.02527  1.000
mesh modes: TO 180, LO 59, surface 1 (asserted)
thin-film Lambda/tanh(qt) = 0.1084
coth at largest Lambda, silicon: 0.978
same for eps_s = 30: 2.509, at qt = 0.422
  Lambda there / very thick film: 1.207
NEGLECTED EFFECTS at the main wavevector
metal screening length 0.05 nm, metal term 50.01
  main mode 17.256 meV (1.54 %)
  extra gate-side mode 13.118 meV
  its share of ionic response 6.28 %
  total Lambda 0.02306 (-6.93 %)
interlayer 0.5 nm, eps 3.9: eps seen below 7.832
  mode 17.974 meV (5.76 %)
  Lambda 0.01284 (-48.2 %)
channel electrons 1e+12 cm^-2: added eps 15.53
  degeneracy factor 0.887
  mode 15.031 meV (-11.6 %)
  Lambda 0.01014 (-59.1 %)
  omega/(q v_thermal) = 0.295
second TO phonon 48.0 meV, eps_inf 5.0
  soft mode 16.937 meV (-0.34 %)
  hard mode 50.696 meV
  hard share of ionic response 20.0 %
Lambda factor for electrons 1 nm deep: 0.449
retardation eps_s*(omega/cq)^2 = 5.4e-07
\end{verbatim}
